# How atomic-layer-deposition exposure grows with the aspect ratio of a via: verification in Python

```python
"""Exposure needed to coat a deep circular via by atomic layer deposition.

Result under test (free-molecular flow, Langmuir adsorption, constant mouth flux):
    J0*t/s = N(a) = 1 + 19a/4 + 3a^2/2 + ln(1/(1-theta))/beta
so doubling a multiplies the exposure by a factor that tends to 4 from below.
  a      aspect ratio, depth / diameter      J0    molecular flux at the mouth
  s      molecules per area at saturation    beta  initial sticking probability
  theta  coverage demanded at the floor      t     exposure time
Lengths in the transport solvers are in units of the diameter, fluxes in units
of J0, and exposure in units of s/J0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

THETA = 0.99


def geometric_part(a):
    return 1 + 19 * a / 4 + 1.5 * a**2


def exposure_law(a, beta):
    return geometric_part(a) + np.log(1 / (1 - THETA)) / beta


def disc_view(x):
    """View factor between equal coaxial discs, x diameters apart."""
    return (np.sqrt(1 + x * x) - x)**2


def march(flux_solver, size, beta, step):
    """Advance the coverage by the midpoint rule until all surfaces reach THETA."""
    target = np.log(1 / (1 - THETA)) / beta
    received = np.zeros(size)
    exposure = 0.0
    while True:
        flux = flux_solver(beta * np.exp(-beta * received))
        middle = received + 0.5 * step * flux
        flux = flux_solver(beta * np.exp(-beta * middle))
        new = received + step * flux
        if new.min() >= target:
            low = received.min()
            return exposure + step * (target - low) / (new.min() - low)
        received = new
        exposure += step


def ballistic_matrices(a, h):
    """Exchange between wall rings of height h and the floor (last element)."""
    n = int(round(a / h))
    edges = h * np.arange(n + 1)
    to_edge = disc_view(np.abs(edges[:, None] - edges[None, :]))
    ring_to_disc = np.abs(to_edge[:-1] - to_edge[1:]) / (4 * h)
    exchange = np.zeros((n + 1, n + 1))
    exchange[:n, :n] = np.abs(ring_to_disc[:, :-1] - ring_to_disc[:, 1:])
    k = np.arange(n)
    exchange[k, k] = 1 - 2 * ring_to_disc[k, k]
    exchange[:n, n] = ring_to_disc[:, n]
    exchange[n, :n] = np.abs(to_edge[n, 1:] - to_edge[n, :-1])
    from_mouth = np.append(ring_to_disc[:, 0], disc_view(a))
    assert np.allclose(exchange.sum(axis=1) + from_mouth, 1, atol=1e-9)
    return exchange, from_mouth


def ballistic_exposure(a, beta, h=0.2):
    exchange, from_mouth = ballistic_matrices(a, h)
    identity = np.eye(len(from_mouth))

    def flux_solver(sticking):
        return np.linalg.solve(identity - exchange * (1 - sticking), from_mouth)
    return march(flux_solver, len(from_mouth), beta, 0.2 / beta)


def ballistic_transmission(a, h=0.1):
    """Probability that a molecule entering an inert open tube leaves at the far end."""
    exchange, from_mouth = ballistic_matrices(a, h)
    reflect = np.ones(len(from_mouth))
    reflect[-1] = 0
    return np.linalg.solve(np.eye(len(reflect)) - exchange * reflect, from_mouth)[-1]


def diffusion_exposure(a, beta, h=0.05):
    """Finite-volume time march of the diffusion and adsorption equations."""
    n = int(round(a / h))
    links = np.full(n, 4 / (3 * h))
    links[-1] = 8 / (3 * h)
    mouth = 1 / (1 + 3 * h / 8)
    area = np.append(np.full(n, 4 * h), 1.0)
    fixed = np.zeros(n + 1)
    fixed[:-1] += links
    fixed[1:] += links
    fixed[0] += mouth
    source = np.zeros(n + 1)
    source[0] = mouth
    band = np.zeros((3, n + 1))
    band[0, 1:] = -links
    band[2, :-1] = -links

    def flux_solver(sticking):
        band[1] = fixed + area * sticking
        return solve_banded((1, 1), band, source)
    return march(flux_solver, n + 1, beta, 0.05 / beta)


# Disc view factor from the cosine law, integrated over both surfaces
node, weight = np.polynomial.legendre.leggauss(40)
r, wr = 0.25 * (node + 1), 0.25 * weight
phi = 2 * np.pi * np.arange(80) / 80
for gap in (0.5, 1.0, 3.0):
    dist2 = (gap**2 + r[:, None, None]**2 + r[None, :, None]**2
             - 2 * r[:, None, None] * r[None, :, None] * np.cos(phi))
    inner = (gap**2 / (np.pi * dist2**2)).sum(axis=2) * 2 * np.pi / 80
    direct = 2 * np.pi * (wr * r) @ inner @ (wr * r) / (np.pi / 4)
    assert abs(direct - disc_view(gap)) < 1e-6

# Transport coefficient 4/3 (equivalent to diffusivity = diameter * speed / 3);
# the reciprocal form of the view factor avoids cancellation at large distance
coefficient = 2 * quad(lambda x: (np.sqrt(1 + x * x) + x)**-2, 0, np.inf)[0]
assert abs(coefficient - 4 / 3) < 1e-7

# Hard-sphere drag factor 4/3 from a drifting Maxwell distribution
drift = 0.01
drag = dblquad(lambda c, g: 2 * np.pi * g**4 * c * (2 * np.pi)**-1.5
               * np.exp(-0.5 * (g * g - 2 * g * drift * c + drift**2)),
               0, 12, -1, 1)[0]
drag_factor = drag / (drift * np.sqrt(8 / np.pi))
assert abs(drag_factor - 4 / 3) < 1e-3

# Series-resistance transmission against ballistic transport
tube = {a: ballistic_transmission(a) for a in (10, 20, 40)}
tube_error = [1 / (1 + 0.75 * a) / tube[a] - 1 for a in tube]
assert max(np.abs(tube_error)) < 0.10
assert tube_error[0] > tube_error[1] > tube_error[2] > 0

# Bounds on the exposure; 0.1% slack covers the grid and time-step error
marched = {}
for beta in (0.1, 0.01):
    marched[beta] = diffusion_exposure(20, beta)
    upper = exposure_law(20, beta)
    lower = upper - (1 - THETA) * geometric_part(20)
    assert lower * 0.999 < marched[beta] < upper * 1.001

# Final law against ballistic transport; the 10% tolerance is wider than the
# series-resistance error of the tubes above. Rings 0.2 diameters high leave the
# ballistic exposure about 1% low at a = 20 and 40 (sticking 0.1), which accounts
# for about half of its difference from the law at a = 20 and nearly all at a = 40
ballistic = {(a, 0.1): ballistic_exposure(a, 0.1) for a in (10, 20, 40)}
ballistic.update({(a, 0.01): ballistic_exposure(a, 0.01) for a in (20, 40)})
for (a, beta), value in ballistic.items():
    assert abs(exposure_law(a, beta) / value - 1) < 0.10
fine = ballistic_exposure(20, 0.1, h=0.1)
assert abs(fine / ballistic[20, 0.1] - 1) < 0.02


def ballistic_factor(a, beta):
    return ballistic[2 * a, beta] / ballistic[a, beta]


def law_factor(a, beta):
    return exposure_law(2 * a, beta) / exposure_law(a, beta)


for a, beta in ((10, 0.1), (20, 0.1), (20, 0.01)):
    assert abs(law_factor(a, beta) / ballistic_factor(a, beta) - 1) < 0.05
assert ballistic_factor(10, 0.1) < ballistic_factor(20, 0.1) < 4
assert ballistic_factor(20, 0.01) < ballistic_factor(20, 0.1)

# Worked example: rough process values for TaN from Ta(N(CH3)2)5
diameter, depths = 2e-6, (40e-6, 80e-6)
temperature, beta = 523.0, 0.1
torr = const.torr
pressure, carrier_pressure = 0.01 * torr, 0.1 * torr
sites = 2e18
molar_mass = 180.948 + 5 * 14.007 + 10 * 12.011 + 30 * 1.008
mass = molar_mass * const.atomic_mass
argon_mass = 39.948 * const.atomic_mass
kT = const.k * temperature
speed = np.sqrt(8 * kT / (np.pi * mass))
mouth_flux = pressure / np.sqrt(2 * np.pi * mass * kT)
unit_exposure = sites * np.sqrt(2 * np.pi * mass * kT) / torr
knudsen_D = diameter * speed / 3

print(f"via diameter {diameter*1e6:.1f} um; depths {depths[0]*1e6:.0f}, {depths[1]*1e6:.0f} um")
print(f"temperature {temperature:.0f} K; precursor pressure {pressure/torr:.3f} Torr")
print(f"argon pressure {carrier_pressure/torr:.2f} Torr; molar mass {molar_mass:.1f} g/mol")
print(f"saturation density {sites*1e-18:.1f} per nm2; sticking {beta}; coverage {THETA}")
print(f"mean molecular speed {speed:.1f} m/s; mouth flux {mouth_flux*1e-4:.3e} per cm2 s")
print(f"Knudsen diffusivity {knudsen_D*1e4:.3f} cm2/s")
print(f"exposure unit s*sqrt(2 pi m k T) = {unit_exposure:.3e} Torr s")
for depth in depths:
    a = depth / diameter
    total = exposure_law(a, beta)
    print(f"AR {a:.0f}: quadratic {1.5*a*a:.1f}, linear {4.75*a:.1f}, constant 1, "
          f"sticking {np.log(1/(1-THETA))/beta:.2f}, sum N {total:.1f}")
    print(f"AR {a:.0f}: exposure {total*unit_exposure:.3e} Torr s, "
          f"pulse {total*unit_exposure*torr/pressure:.3f} s")
    print(f"AR {a:.0f}: ballistic N (coarse rings) {ballistic[int(round(a)), beta]:.1f}, "
          f"law/ballistic - 1 = {100*(total/ballistic[int(round(a)), beta]-1):.1f} %")
for a in (5, 10, 20, 40, 80, 160):
    print(f"doubling factor AR {a} to {2*a}: {law_factor(a, 0.1):.3f} (sticking 0.1), "
          f"{law_factor(a, 0.01):.3f} (sticking 0.01)")
for a, b in ((10, 0.1), (20, 0.1), (20, 0.01)):
    print(f"ballistic doubling factor AR {a} to {2*a}, sticking {b}: {ballistic_factor(a, b):.3f}")
for b in (0.1, 0.01):
    start = brentq(lambda a: law_factor(a, b) - 3.8, 5, 1000)
    print(f"starting AR for a doubling factor of 3.8, sticking {b}: {start:.1f}")
for b in marched:
    print(f"diffusion march AR 20, sticking {b}: N {marched[b]:.1f}; law {exposure_law(20, b):.1f}")
for a, error in zip(tube, tube_error):
    print(f"tube AR {a}: ballistic transmission {tube[a]:.4f}, "
          f"series formula {1/(1+0.75*a):.4f}, excess {100*error:.1f} %")
print(f"ballistic N at AR 20 with rings half as high: {fine:.1f}")

# Neglected effects, sized for the deeper via
deep = depths[1]
sigma = 0.5 * (0.90e-9 + 0.36e-9)
reduced = mass * argon_mass / (mass + argon_mass)
relative_speed = np.sqrt(8 * kT / (np.pi * reduced))
gas_D = 3 * relative_speed / (32 * carrier_pressure / kT * sigma**2)
stored = pressure / kT * diameter / (4 * sites)
film = 10e-9
narrowing = exposure_law(deep / (diameter - 2 * film), beta) / exposure_law(deep / diameter, beta) - 1
scallop, period = 50e-9, 500e-9
roughness = quad(lambda x: np.sqrt(1 + (4 * scallop / period * (1 - 2 * x))**2), 0, 1)[0] - 1
pitch, wafer_area = 20e-6, np.pi * 0.15**2
demand = [sites * wafer_area * (1 + np.pi * diameter * z / pitch**2) for z in depths]
pulse = exposure_law(deep / diameter, beta) * unit_exposure * torr / pressure
sccm = 1e-6 * const.atm / (const.k * 273.15) / 60
print(f"hard-sphere contact distance with argon {sigma*1e9:.2f} nm; gas diffusivity {gas_D*1e4:.0f} cm2/s")
print(f"carrier collisions: Knudsen/gas diffusivity ratio {100*knudsen_D/gas_D:.2f} %")
print(f"gas stored in via / molecules on wall: {stored:.1e}")
print(f"diffusion time depth^2/D: {deep**2/knudsen_D*1e6:.1f} us")
print(f"narrowing by {film*1e9:.0f} nm film: exposure +{100*narrowing:.1f} %")
print(f"scallops {scallop*1e9:.0f} nm deep, {period*1e9:.0f} nm period: wall area +{100*roughness:.1f} %")
print(f"300 mm wafer, via pitch {pitch*1e6:.0f} um: uptake {demand[0]:.2e}, {demand[1]:.2e} molecules")
print(f"uptake ratio {demand[1]/demand[0]:.2f}; mean uptake rate, deeper via {demand[1]/pulse/sccm:.2f} sccm")
print("every check passed")
```

Running it gives:

```
via diameter 2.0 um; depths 40, 80 um
temperature 523 K; precursor pressure 0.010 Torr
argon pressure 0.10 Torr; molar mass 401.3 g/mol
saturation density 2.0 per nm2; sticking 0.1; coverage 0.99
mean molecular speed 166.1 m/s; mouth flux 7.667e+17 per cm2 s
Knudsen diffusivity 1.107 cm2/s
exposure unit s*sqrt(2 pi m k T) = 2.608e-06 Torr s
AR 20: quadratic 600.0, linear 95.0, constant 1, sticking 46.05, sum N 742.1
AR 20: exposure 1.936e-03 Torr s, pulse 0.194 s
AR 20: ballistic N (coarse rings) 727.8, law/ballistic - 1 = 2.0 %
AR 40: quadratic 2400.0, linear 190.0, constant 1, sticking 46.05, sum N 2637.1
AR 40: exposure 6.879e-03 Torr s, pulse 0.688 s
AR 40: ballistic N (coarse rings) 2610.0, law/ballistic - 1 = 1.0 %
doubling factor AR 5 to 10: 2.258 (sticking 0.1), 1.261 (sticking 0.01)
doubling factor AR 10 to 20: 3.034 (sticking 0.1), 1.755 (sticking 0.01)
doubling factor AR 20 to 40: 3.554 (sticking 0.1), 2.639 (sticking 0.01)
doubling factor AR 40 to 80: 3.802 (sticking 0.1), 3.422 (sticking 0.01)
doubling factor AR 80 to 160: 3.910 (sticking 0.1), 3.795 (sticking 0.01)
doubling factor AR 160 to 320: 3.958 (sticking 0.1), 3.927 (sticking 0.01)
ballistic doubling factor AR 10 to 20, sticking 0.1: 3.087
ballistic doubling factor AR 20 to 40, sticking 0.1: 3.586
ballistic doubling factor AR 20 to 40, sticking 0.01: 2.648
starting AR for a doubling factor of 3.8, sticking 0.1: 39.6
starting AR for a doubling factor of 3.8, sticking 0.01: 81.4
diffusion march AR 20, sticking 0.1: N 740.7; law 742.1
diffusion march AR 20, sticking 0.01: N 1152.8; law 1156.5
tube AR 10: ballistic transmission 0.1096, series formula 0.1176, excess 7.3 %
tube AR 20: ballistic transmission 0.0596, series formula 0.0625, excess 4.9 %
tube AR 40: ballistic transmission 0.0313, series formula 0.0323, excess 3.0 %
ballistic N at AR 20 with rings half as high: 732.9
hard-sphere contact distance with argon 0.63 nm; gas diffusivity 706 cm2/s
carrier collisions: Knudsen/gas diffusivity ratio 0.16 %
gas stored in via / molecules on wall: 4.6e-05
diffusion time depth^2/D: 57.8 us
narrowing by 10 nm film: exposure +1.9 %
scallops 50 nm deep, 500 nm period: wall area +2.6 %
300 mm wafer, via pitch 20 um: uptake 2.30e+17, 3.19e+17 molecules
uptake ratio 1.39; mean uptake rate, deeper via 1.04 sccm
every check passed
```
